## Placement tolerance of self-aligned blocks with $k$ alternating materials

**The result under comment.** Parallel lines of width $w$ and pitch $p$ are made of $k$ mutually etch-selective materials that repeat cyclically. A block opening is to expose one line to an etch that attacks that line's material. The nearest other line that this etch can damage is $kp$ away, centre to centre. The best opening is $kp$ wide, and its placement tolerance is

$$t_k=\frac{kp-w}{2}.$$

For $w=p/2$ and $k=2$ this is three times the single-material value.

### Comments on the terms

**On "lines".** Put the $x$ axis across the lines and its origin at the centre of the target. Line $n$ then fills the interval from $np-w/2$ to $np+w/2$, with $0<w<p$. The lines are long compared with everything considered here, so the problem has one dimension.

**On "repeat cyclically".** Line $n$ has the same material as the target when $n$ is a multiple of $k$. Call these lines the target's class. Their centres lie at $0,\pm\Lambda,\pm2\Lambda,\dots$ with

$$\Lambda=kp .$$

Lines outside the class, and the filling between lines, are taken to be untouched by the etch. They may therefore be exposed without harm.

**On "opening".** The opening has width $b$ and its centre sits at $\delta$, so it covers the interval from $\delta-b/2$ to $\delta+b/2$. The offset $\delta$ is the placement error of an opening aimed at the target's centre.

**On "tolerance".** A placement succeeds if the whole width of the target is exposed and no part of any other class line is. An opening edge that coincides with a line edge counts as success. The tolerance $t$ is the largest number for which every offset with $|\delta|\le t$ succeeds. It is a one-sided figure: the full range of permitted offsets is $2t$.

### First derivation: inequalities for the two edges

**Clearing the target.** The left edge of the opening must lie at or to the left of $-w/2$, and the right edge at or to the right of $w/2$:

$$\delta-\frac b2\le-\frac w2,\qquad \delta+\frac b2\ge\frac w2 .$$

The first inequality limits positive $\delta$ and the second limits negative $\delta$. Together they say

$$|\delta|\le\frac{b-w}{2}.$$

This condition favours a wide opening.

**Sparing the neighbours.** The opening is a single interval that contains the target. It misses the class line on the right if it ends before that line begins, and likewise on the left:

$$\delta+\frac b2\le\Lambda-\frac w2,\qquad \delta-\frac b2\ge-\Lambda+\frac w2 .$$

Together these say

$$|\delta|\le\Lambda-\frac{b+w}{2}.$$

This condition favours a narrow opening. Class lines farther out are then spared too, because they lie beyond the nearest ones.

**Joining the two conditions.** Both must hold, so the tolerance at a given width is the smaller bound:

$$t(b)=\min\left(\frac{b-w}{2},\ \Lambda-\frac{b+w}{2}\right).$$

The smaller of two numbers $u$ and $v$ equals $\tfrac12(u+v)-\tfrac12|u-v|$. Here $u+v=\Lambda-w$ and $u-v=b-\Lambda$. Hence

$$t(b)=\frac{\Lambda-w-|b-\Lambda|}{2},\qquad w\le b\le 2\Lambda-w .$$

Outside this range of widths the expression is negative and no offset succeeds.

**Choosing the width.** The term $|b-\Lambda|$ is zero at $b=\Lambda$ and positive at every other width. The best opening is therefore unique:

$$b=\Lambda=kp,\qquad t_k=\frac{kp-w}{2}.$$

**Why the width is not $kp-w$.** The distance $kp-w$ is the clear space between the target and one neighbour. The opening has to span the target and reach into the clear space on both sides. Its narrowest useful width is $w$, its widest is $2kp-w$, and the best width is their mean, $kp$.

**Why there is a factor of one half.** With $b=kp$ and $\delta=0$ the right edge stands at $kp/2$. This is the middle of the clear space, which runs from $w/2$ to $kp-w/2$. From the middle, the edge can travel half the clear space in either direction.

### Second derivation: measuring the forbidden offsets on a circle

**The idea.** This route bounds the total length of successful offsets for every width at once, without solving for the tolerance at each width. Let $D$ be the set of successful offsets for some fixed $b>0$. The class lines repeat with period $\Lambda$, so offsets can be wrapped onto a circle of circumference $\Lambda$.

**Offsets that must fail.** Suppose an edge of the opening lies strictly inside a class line. That line is then partly exposed and partly covered. If it is the target, it is not cleared; if it is another line, it is damaged. Either way the placement fails.

On the circle, the left edge $\delta-b/2$ lies inside a class line when $\delta$ falls in an arc of length $w$ centred on $b/2$. Call this arc $A_-$. The right edge gives an arc $A_+$ of the same length, centred on $-b/2$. The set $D$ avoids the interiors of both arcs.

**Wrapping loses no length.** Two different successful offsets cannot land on the same point of the circle. To see this, suppose that $\delta$ and $\delta+j\Lambda$ both succeed, with $j$ a positive integer. The opening at $\delta+j\Lambda$ exposes the whole target. Shift the picture back by $j\Lambda$: the opening at $\delta$ exposes the whole class line centred at $-j\Lambda$. That contradicts the success of $\delta$.

The length of $D$ is therefore at most the length of circle left free by the arcs:

$$|D|\le\Lambda-|A_-\cup A_+|\le\Lambda-w .$$

The last step holds because the union is at least as long as one arc.

**From length to tolerance.** The interval from $-t$ to $t$ belongs to $D$ and has length $2t$. So for every opening width

$$t\le\frac{\Lambda-w}{2}.$$

**The bound is reached.** Take $b=\Lambda$. The arc centres $b/2$ and $-b/2$ differ by one full turn, so the arcs coincide. They leave one free arc of length $\Lambda-w$, centred on $\delta=0$.

At $\delta=0$ the opening runs from $-\Lambda/2$ to $\Lambda/2$. It contains the target, since $w<\Lambda$. It misses the next class line, which begins at $\Lambda-w/2>\Lambda/2$. As $\delta$ moves through the free arc, no edge enters a class line, so the set of exposed class lines cannot change. Every offset with $|\delta|\le(\Lambda-w)/2$ succeeds, and the bound becomes an equality.

**No other width reaches it.** Equality requires the union of the arcs to have length $w$. Two arcs of length $w<\Lambda$ then have to coincide, which makes $b$ a multiple of $\Lambda$. An opening of width $m\Lambda$ whose edges lie clear of the class lines contains $m$ of them. Success allows one, so $m=1$ and $b=kp$.

### What each route assumes

**Premises common to both.**

- The etch removes the target's material and leaves the other $k-1$ materials and the filling intact.
- The opening has straight edges parallel to the lines and moves without changing its width.
- Complete exposure of the target is required, and no exposure of another class line is allowed.
- The lines have their nominal widths and positions.

**The first route** uses three lines: the target and its class neighbours at $-kp$ and $kp$. It needs no periodicity farther out, provided that any other class lines lie beyond these two. It therefore also covers a finite grating in which the target has both neighbours. It delivers $t(b)$ for each width.

**The second route** assumes that the class lines continue periodically in both directions. The wrapping argument needs a class line at every multiple of $\Lambda$. In return, the upper bound follows from lengths alone, without a case-by-case comparison of the edge conditions. It delivers the best tolerance and the best width, but not the whole function $t(b)$.

### Comments on the consequences

**The single-material control grating.** Take $p=40$ nm and $w=p/2=20$ nm. With one material, $k=1$, every line belongs to the target's class. The best opening is one pitch wide, its edges stand in the middle of the two adjacent gaps, and the tolerance is 10 nm. The other rows keep the same lines and change the number of materials.

| $k$ | best opening (nm) | tolerance (nm) | ratio to control |
|---|---|---|---|
| 1 | 40 | 10 | 1 |
| 2 | 80 | 30 | 3 |
| 3 | 120 | 50 | 5 |

**On "three times".** The general ratio is

$$\frac{t_k}{t_1}=\frac{kp-w}{p-w},$$

which becomes $2k-1$ for $w=p/2$. The ratio depends on $w/p$, but the difference does not:

$$t_k-t_1=\frac{(k-1)p}{2}.$$

Each added material contributes half a pitch of tolerance, whatever the line width.

**Where the edges land.** The edges of the best opening stand at $\pm kp/2$. For odd $k$ these points are the middles of gaps. For even $k$ they are the centres of lines. With $k=2$ the opening thus half exposes the two lines next to the target. They survive because they are made of the other material, so the selectivity premise is doing its work there.

**The process window in width and placement.** The condition $|\delta|\le t(b)$ can be written as

$$|b-kp|+2|\delta|\le kp-w .$$

In the plane of $b$ and $\delta$ this is a rhombus centred on $b=kp$, $\delta=0$. Its half-diagonals are $kp-w$ and $(kp-w)/2$, so its area is $(kp-w)^2$. For $w=p/2$, going from one material to two multiplies the tolerance by three and the area of the window by nine.

**Errors of the opening width and of the line edges.** Let the opening width miss $kp$ by $\beta$, and let every line edge lie within a distance $\epsilon$ of its nominal place. In the worst case the target reaches out to $\pm(w/2+\epsilon)$, and its neighbours begin at $\pm(kp-w/2-\epsilon)$. This amounts to replacing $w$ by $w+2\epsilon$ in $t(b)$. The guaranteed tolerance is

$$t=\frac{kp-w}{2}-\frac{|\beta|}{2}-\epsilon ,$$

as long as the right-hand side is not negative.

With an assumed $\beta=4$ nm and an assumed $\epsilon=2$ nm, the control grating keeps 6.0 nm and the two-material grating keeps 26 nm. The deduction $q=|\beta|/2+\epsilon$ is the same for every $k$. For $0<q<t_1$ and $k>1$,

$$\frac{t_k-q}{t_1-q}-\frac{t_k}{t_1}=\frac{q\,(t_k-t_1)}{t_1(t_1-q)}>0 ,$$

so equal errors raise the relative gain. In this example it becomes 4.33.

**Why the order should be cyclic.** Consider any other arrangement of $k$ materials on the same lines. Among $k+1$ consecutive lines two must share a material, and their centres are at most $kp$ apart. Take one of them as the target and let $d\le kp$ be the distance to its nearest class neighbour on that side. The opening edge on that side has to stay in a clear space of length $d-w$. Since the edge moves with the opening, the tolerance is at most $(d-w)/2\le(kp-w)/2$, even if the opening is aimed off centre. No arrangement can therefore guarantee every line more than the cyclic order does.